**Depth moments of implanted ions from the backward transport equation**

The angular components M[n,l](E) of the depth moments ⟨xⁿ⟩ obey a closed hierarchy in which each order n is driven by order n−1; l is the Legendre index in the initial direction cosine, and E is the ion energy. The program solves it for a power-law nuclear cross section with electronic loss k√E, at target-to-ion mass ratios 0.4 and 2.5. It asserts that 14 depth and path-length moments per ion agree with an event-by-event simulation within 4.5 standard errors, after a small allowance for stopping the simulation early; both sides use the same soft-collision cutoff. Without the cutoff, it asserts that the solution satisfies the moment equation before angular expansion, by direct quadrature, to a relative 10⁻⁶. It also asserts the collision kinematics, the closed forms without electronic loss, the tilt rule for the variance and convergence with polynomial degree. Both model ions are given the same A and k, which real ions with these mass ratios would not share. Because the two mass ratios are reciprocal, the largest fractional energy transfer is also the same. At 100 keV both therefore have a mean path of 147.0 nm, but their projected ranges at normal incidence are 131.7 and 79.3 nm. In the simulation 4.9 % of the lighter ions reach negative depth at some time when they start at normal incidence, which shows where the infinite-medium assumption matters.

## Check in Python

```python
"""Depth moments of implanted ions from the backward transport equation.

Result under test: with <x^n>(E,eta) = sum_l (2l+1) M[n,l](E) P_l(eta),
  n*(l*M[n-1,l-1] + (l+1)*M[n-1,l+1])
    = (2l+1)*( N int dsigma [M[n,l](E) - P_l(cos phi) M[n,l](E-T)]
               + N S_e dM[n,l]/dE ).
E: ion energy, eta: direction cosine to the depth axis, T: energy transfer,
phi: laboratory deflection of the ion, mu: target mass / ion mass.
Model: N dsigma = A E^(-1/2) T^(-3/2) dT, 0 < T < gamma E; N S_e = k sqrt(E).
Reduced variables: u = E/E0, length unit L0 = E0/A, kappa = k sqrt(E0)/A.
The hierarchy is compared with an event-by-event simulation of ion paths
(both with transfers below cutoff*E removed) and, without any cutoff, with
direct quadrature of the moment equation before its angular expansion.
"""
import numpy as np
from scipy.integrate import quad
from scipy.special import eval_legendre

E0 = 100.0       # keV
A = 0.3          # keV/nm
K_EL = 0.02      # keV^(1/2)/nm
L0 = E0 / A      # nm
KAPPA = K_EL * np.sqrt(E0) / A
MASS_RATIOS = (0.4, 2.5)
CUTOFF = 0.004
STOP = 3e-4      # simulated ions are dropped below this fraction of E0
TILT = np.pi / 4
GL_X, GL_W = np.polynomial.legendre.leggauss(80)


def max_transfer(mu):
    return 4 * mu / (1 + mu)**2


def deflection_cosine(t, mu):
    return (1 - 0.5 * (1 + mu) * t) / np.sqrt(1 - t)


def loss_integral(l, s, mu, cutoff=0.0):
    """Integral of t^(-3/2) [1 - P_l(cos phi) (1-t)^s], using t = gamma q^2."""
    gamma = max_transfer(mu)
    low = np.sqrt(cutoff / gamma)
    q = low + (1 - low) * (GL_X + 1) / 2
    weight = (1 - low) / 2 * GL_W * 2 / (np.sqrt(gamma) * q**2)
    t = gamma * q**2
    p_l = eval_legendre(l, deflection_cosine(t, mu))
    return np.sum(weight * (1 - p_l * (1 - t)**s))


def solve_member(n, l, source, mu, kappa, cutoff):
    """Solve one member for u^n * polynomial in sqrt(u), by collocation."""
    j = np.arange(len(source))
    w = 0.5 * (1 - np.cos(np.pi * (j + 0.5) / len(j)))
    powers = w[:, None]**j
    s = n + j / 2
    nuclear = np.array([loss_integral(l, si, mu, cutoff) for si in s])
    operator = powers * nuclear + kappa * s * powers * w[:, None]
    return np.linalg.solve(operator, powers @ source)


def solve_hierarchy(mu, kappa, cutoff=0.0, degree=14):
    zero = np.zeros(degree + 1)
    start = zero.copy()
    start[0] = 1.0
    g = {(0, 0): start}
    for n in range(1, 5):
        for l in range(n % 2, n + 1, 2):
            source = n * (l * g.get((n - 1, l - 1), zero)
                          + (l + 1) * g.get((n - 1, l + 1), zero)) / (2 * l + 1)
            g[n, l] = solve_member(n, l, source, mu, kappa, cutoff)
    return g


def path_moments(mu, kappa, cutoff=0.0, degree=14):
    """First two moments of total path length at u = 1, in units of L0."""
    g = np.zeros(degree + 1)
    g[0] = 1.0
    result = []
    for n in (1, 2):
        g = solve_member(n, 0, n * g, mu, kappa, cutoff)
        result.append(g.sum())
    return result


def moment(g, n, u, eta):
    total = 0.0
    for l in range(n % 2, n + 1, 2):
        radial = u**n * np.polynomial.polynomial.polyval(np.sqrt(u), g[n, l])
        total = total + (2 * l + 1) * radial * eval_legendre(l, eta)
    return total


def shape(g, u=1.0, eta=1.0):
    """Mean, standard deviation, skewness, kurtosis (lengths in L0)."""
    m1, m2, m3, m4 = [moment(g, n, u, eta) for n in range(1, 5)]
    var = m2 - m1**2
    c3 = m3 - 3 * m1 * m2 + 2 * m1**3
    c4 = m4 - 4 * m1 * m3 + 6 * m1**2 * m2 - 3 * m1**4
    return m1, np.sqrt(var), c3 / var**1.5, c4 / var**2


def simulate(mu, kappa, cutoff, chunks, size, rng):
    """Follow ions flight by flight; return x, y, path, crossed-surface flag."""
    gamma = max_transfer(mu)
    soft, hard = cutoff**-0.5, gamma**-0.5
    total = 2 * (soft - hard)
    finished = []
    for _ in range(chunks):
        # rows: u, direction (a, b, c), x, y, path, crossed
        state = np.zeros((8, size))
        state[0:2] = 1.0
        step = 0
        while state.shape[1]:
            u, a, b, c, x, y, path, crossed = state
            m = len(u)
            root = np.sqrt(u)
            root_end = 1 / (1 / root
                            + kappa * rng.standard_exponential(m) / (2 * total))
            flight = 2 / kappa * (root - root_end)
            x += a * flight
            y += b * flight
            path += flight
            np.maximum(crossed, x < 0, out=crossed)
            t = (soft - rng.random(m) * (soft - hard))**-2
            cos_d = np.clip(deflection_cosine(t, mu), -1, 1)
            sin_d = np.sqrt(1 - cos_d**2)
            psi = 2 * np.pi * rng.random(m)
            side, up = sin_d * np.cos(psi), sin_d * np.sin(psi)
            rho = np.maximum(np.hypot(a, b), 1e-14)
            ea, eb = a / rho, b / rho
            new_a = cos_d * a + side * ea * c - up * eb
            new_b = cos_d * b + side * eb * c + up * ea
            new_c = cos_d * c - side * rho
            state[0] = root_end**2 * (1 - t)
            state[1], state[2], state[3] = new_a, new_b, new_c
            step += 1
            if step % 10 == 0:
                done = state[0] < STOP
                finished.append(state[4:, done])
                state = state[:, ~done].copy()
    return np.concatenate(finished, axis=1)


def equation_mismatch(g, n, energy, eta, mu):
    """Relative mismatch of the unexpanded moment equation, in keV and nm."""
    def M(order, e, direction):
        return L0**order * moment(g, order, e / E0, direction)

    psi = 2 * np.pi * (np.arange(16) + 0.5) / 16
    here = M(n, energy, eta)

    def integrand(root_t):
        transfer = root_t**2
        c = deflection_cosine(transfer / energy, mu)
        s = np.sqrt(max(0.0, 1 - c * c))
        new_eta = eta * c + np.sqrt(1 - eta**2) * s * np.cos(psi)
        after = np.mean(M(n, energy - transfer, new_eta))
        return 2 * A / np.sqrt(energy) * (here - after) / root_t**2

    top = np.sqrt(max_transfer(mu) * energy)
    nuclear = quad(integrand, 0, top, epsabs=0, epsrel=1e-8, limit=100)[0]
    h = 0.01
    slope = (M(n, energy + h, eta) - M(n, energy - h, eta)) / (2 * h)
    drive = n * eta * M(n - 1, energy, eta)
    return abs((nuclear + K_EL * np.sqrt(energy) * slope) / drive - 1)


print(f"initial energy {E0:.0f} keV; A {A:.2f} keV/nm; k {K_EL:.3f} keV^0.5/nm")
print(f"length unit E0/A {L0:.2f} nm; reduced electronic loss {KAPPA:.4f}")
print(f"electronic stopping at E0 {K_EL * np.sqrt(E0):.3f} keV/nm")
print(f"bound on path length from electronic loss {2*np.sqrt(E0)/K_EL:.0f} nm")
rng = np.random.default_rng(20417)

for mu in MASS_RATIOS:
    gamma = max_transfer(mu)
    # collision kinematics from centre-of-mass velocities
    theta = np.linspace(0.1, 3.1, 9)
    vx = (1 + mu * np.cos(theta)) / (1 + mu)
    vy = mu * np.sin(theta) / (1 + mu)
    t_cm = 1 - vx**2 - vy**2
    assert np.allclose(t_cm, gamma * np.sin(theta / 2)**2)
    assert np.allclose(deflection_cosine(t_cm, mu), vx / np.hypot(vx, vy))
    for l in range(1, 5):
        for s in (0.5, 1, 2, 4):
            assert loss_integral(l, s, mu) > loss_integral(0, s, mu) > 0

    g = solve_hierarchy(mu, KAPPA)
    coarse = solve_hierarchy(mu, KAPPA, degree=11)
    change = np.max(np.abs(np.array(shape(coarse)) / np.array(shape(g)) - 1))
    assert change < 1e-5
    mismatch = max(equation_mismatch(g, n, e, eta, mu) for n in range(1, 5)
                   for e, eta in ((70.0, 0.6), (23.0, 0.9)))
    assert mismatch < 1e-6

    print(f"--- target/ion mass ratio {mu:.1f}; gamma {gamma:.4f}")
    print(f"nuclear stopping {A * loss_integral(0, 1, mu):.4f} keV/nm")
    r1, r2 = path_moments(mu, KAPPA)
    print(f"path length: mean {L0*r1:.2f} nm, spread "
          f"{L0*np.sqrt(r2 - r1**2):.2f} nm")
    for energy in (25.0, 50.0, 100.0):
        mean, sd, skew, kurt = shape(g, energy / E0)
        lateral = np.sqrt(moment(g, 2, energy / E0, 0.0))
        print(f"E {energy:.0f} keV: Rp {L0*mean:.2f} nm, straggling "
              f"{L0*sd:.2f} nm, lateral {L0*lateral:.2f} nm")
    print(f"at E0: skewness {skew:.4f}, kurtosis {kurt:.4f}, "
          f"Rp/path {mean/r1:.4f}")
    tm, ts, tsk, tk = shape(g, eta=np.cos(TILT))
    print(f"tilt 45 deg: mean {L0*tm:.2f} nm, straggling {L0*ts:.2f} nm, "
          f"skewness {tsk:.4f}")
    expected = np.hypot(sd * np.cos(TILT), lateral * np.sin(TILT))
    assert abs(ts / expected - 1) < 1e-10

    # nuclear loss only: formulas in the three loss integrals
    i1, i0, i2 = [loss_integral(l, s, mu) for l, s in ((1, 1), (0, 2), (2, 2))]
    rp0 = 1 / i1
    second0 = 2 / (3 * i1) * (1 / i0 + 2 / i2)
    bare = solve_hierarchy(mu, 0.0)
    assert abs(moment(bare, 1, 1.0, 1.0) / rp0 - 1) < 1e-9
    assert abs(moment(bare, 2, 1.0, 1.0) / second0 - 1) < 1e-9
    print(f"loss integrals: I1(1) {i1:.5f}, I0(2) {i0:.5f}, I2(2) {i2:.5f}")
    print(f"no electronic loss: Rp {L0*rp0:.2f} nm, straggling "
          f"{L0*np.sqrt(second0 - rp0**2):.2f} nm")

    # simulation and hierarchy with the same soft-collision cutoff
    gc = solve_hierarchy(mu, KAPPA, CUTOFF)
    x, y, path, crossed = simulate(mu, KAPPA, CUTOFF, 12, 10000, rng)
    worst = 0.0
    for angle in (0.0, TILT, np.pi / 2):
        depth = x * np.cos(angle) + y * np.sin(angle)
        for n in range(1, 5):
            sample = depth**n
            error = sample.std() / np.sqrt(len(sample))
            allowance = n * STOP * np.mean(np.abs(depth)**(n - 1))
            gap = abs(sample.mean() - moment(gc, n, 1.0, np.cos(angle)))
            worst = max(worst, (gap - allowance) / error)
    for n, value in enumerate(path_moments(mu, KAPPA, CUTOFF), 1):
        sample = path**n
        error = sample.std() / np.sqrt(len(sample))
        allowance = n * STOP * np.mean(path**(n - 1))
        worst = max(worst, (abs(sample.mean() - value) - allowance) / error)
    assert worst < 4.5
    cm, cs, csk, ck = shape(gc)
    z = (x - x.mean()) / x.std()
    print(f"cutoff T/E {CUTOFF}: hierarchy Rp {L0*cm:.2f} nm, straggling "
          f"{L0*cs:.2f} nm, skewness {csk:.3f}")
    print(f"simulation, {len(x)} ions: Rp {L0*x.mean():.2f} nm, straggling "
          f"{L0*x.std():.2f} nm, skewness {np.mean(z**3):.3f}")
    print(f"standard error of simulated Rp {L0*x.std()/np.sqrt(len(x)):.2f} nm")
    print(f"largest excess deviation {worst:.2f} standard errors (14 moments)")
    print(f"simulated share at rest at x<0: {100*np.mean(x < 0):.2f} %; "
          f"ever at x<0: {100*crossed.mean():.2f} %")
    print(f"equation mismatch without cutoff {mismatch:.1e}; "
          f"change with degree {change:.1e}")

print("no test failed")
```

Running it gives:

```
initial energy 100 keV; A 0.30 keV/nm; k 0.020 keV^0.5/nm
length unit E0/A 333.33 nm; reduced electronic loss 0.6667
electronic stopping at E0 0.200 keV/nm
bound on path length from electronic loss 1000 nm
--- target/ion mass ratio 0.4; gamma 0.8163
nuclear stopping 0.5421 keV/nm
path length: mean 147.01 nm, spread 49.37 nm
E 25 keV: Rp 36.30 nm, straggling 13.83 nm, lateral 9.07 nm
E 50 keV: Rp 69.61 nm, straggling 25.73 nm, lateral 17.00 nm
E 100 keV: Rp 131.72 nm, straggling 46.82 nm, lateral 31.22 nm
at E0: skewness 0.1694, kurtosis 2.6569, Rp/path 0.8960
tilt 45 deg: mean 93.14 nm, straggling 39.80 nm, skewness 0.3324
loss integrals: I1(1) 2.05143, I0(2) 3.12233, I2(2) 3.72712
no electronic loss: Rp 162.49 nm, straggling 67.37 nm
cutoff T/E 0.004: hierarchy Rp 140.09 nm, straggling 51.25 nm, skewness 0.231
simulation, 120000 ions: Rp 140.27 nm, straggling 51.32 nm, skewness 0.228
standard error of simulated Rp 0.15 nm
largest excess deviation 0.72 standard errors (14 moments)
simulated share at rest at x<0: 0.00 %; ever at x<0: 0.00 %
equation mismatch without cutoff 2.7e-08; change with degree 6.7e-10
--- target/ion mass ratio 2.5; gamma 0.8163
nuclear stopping 0.5421 keV/nm
path length: mean 147.01 nm, spread 49.37 nm
E 25 keV: Rp 21.20 nm, straggling 13.73 nm, lateral 12.92 nm
E 50 keV: Rp 41.20 nm, straggling 26.02 nm, lateral 24.49 nm
E 100 keV: Rp 79.26 nm, straggling 48.49 nm, lateral 45.65 nm
at E0: skewness 0.2106, kurtosis 2.7679, Rp/path 0.5391
tilt 45 deg: mean 56.04 nm, straggling 47.09 nm, skewness 0.1953
loss integrals: I1(1) 3.64229, I0(2) 3.12233, I2(2) 6.90231
no electronic loss: Rp 91.52 nm, straggling 63.49 nm
cutoff T/E 0.004: hierarchy Rp 84.98 nm, straggling 52.82 nm, skewness 0.267
simulation, 120000 ions: Rp 84.85 nm, straggling 52.69 nm, skewness 0.269
standard error of simulated Rp 0.15 nm
largest excess deviation 0.99 standard errors (14 moments)
simulated share at rest at x<0: 4.16 %; ever at x<0: 4.88 %
equation mismatch without cutoff 2.3e-08; change with degree 7.2e-11
no test failed
```
